\section*{Electron and Hole Ionization Coefficients from Two Avalanche Gains}

\section{Problem}

A layer of width $W=1\,\mu\mathrm{m}=10^{-4}\,\mathrm{cm}$ carries a uniform high field. Electrons drift towards $+x$ and holes towards $-x$. When electrons alone are injected, at $x=0$, the current is multiplied by $M_n=2$. When holes alone are injected, at $x=W$, it is multiplied by $M_p=3$. The voltage is the same in both measurements. Find the ionization coefficients of electrons and holes.

The electron coefficient $\alpha$ is the mean number of electron--hole pairs that one electron creates per unit path along the field. The hole coefficient $\beta$ is the same quantity for one hole. Each multiplication is the total steady current divided by the injected primary current.

The model is one-dimensional. Both coefficients depend on the local field alone, so they are constant across the layer. Recombination and every source of carriers other than injection and impact ionization are neglected.

\section{A tempting solution}

An electron current $J_n$ grows by $\alpha J_n\,dx$ in a distance $dx$, so
\begin{equation}
\frac{dJ_n}{dx}=\alpha J_n,\qquad J_n(W)=J_n(0)e^{\alpha W}.
\end{equation}
The electron gain would then be $M_n=e^{\alpha W}$. The same argument for holes gives $M_p=e^{\beta W}$, and therefore
\begin{align}
\alpha&=\frac{\ln 2}{10^{-4}\,\mathrm{cm}}\approx 6.93\times10^3\,\mathrm{cm^{-1}},\\
\beta&=\frac{\ln 3}{10^{-4}\,\mathrm{cm}}\approx 1.10\times10^4\,\mathrm{cm^{-1}}.
\end{align}

\section{Where it fails}

Each ionizing collision creates a hole as well as an electron. After electron injection, the new holes drift back towards $x=0$ and may create further pairs on the way. Their electrons travel forward and may ionize again. The equation above omits this feedback.

The solution also contradicts itself. Its first line is correct only if holes do not ionize, $\beta=0$, yet its last line assigns them a large coefficient. Part of the measured gain comes from the other carrier, and the tempting solution credits all of it to the injected one. Both coefficients must be found together.

\section{The right solution}

\subsection{Pair balance}

Let $F_n$ be the flux of electrons towards $+x$ and $F_p$ the flux of holes towards $-x$, both counted positive. In a slice $dx$, electrons create $\alpha F_n\,dx$ pairs per unit area and time, and holes create $\beta F_p\,dx$. Every pair adds one electron to the flux leaving on the right and one hole to the flux leaving on the left. In steady state,
\begin{equation}
\frac{dF_n}{dx}=\alpha F_n+\beta F_p,\qquad
-\frac{dF_p}{dx}=\alpha F_n+\beta F_p .
\end{equation}
The minus sign appears because the hole flux grows towards decreasing $x$.

Electrons and holes have opposite charges and opposite velocities, so their electric currents have the same direction. With the elementary charge $q$, define the positive magnitudes $J_n=qF_n$ and $J_p=qF_p$. Subtracting the second balance from the first gives
\begin{equation}
\frac{d}{dx}(J_n+J_p)=0,\qquad J_n+J_p=J=\text{constant}.
\end{equation}
Substitution of $J_p=J-J_n$ in the electron balance leaves one equation:
\begin{equation}
\frac{dJ_n}{dx}=(\alpha-\beta)J_n+\beta J. \label{eq:balance}
\end{equation}

\subsection{Integration across the layer}

Take $\alpha\ne\beta$ for now. Multiplying by $e^{-(\alpha-\beta)x}$ turns the terms in $J_n$ into a total derivative:
\begin{equation}
\frac{d}{dx}\left[e^{-(\alpha-\beta)x}J_n\right]
=\beta J e^{-(\alpha-\beta)x}.
\end{equation}
Define $\delta=(\alpha-\beta)W$. Integration from $0$ to $W$ gives
\begin{equation}
e^{-\delta}J_n(W)-J_n(0)
=\beta J\,\frac{1-e^{-\delta}}{\alpha-\beta}
=\beta WJ\,\frac{1-e^{-\delta}}{\delta}.
\end{equation}
Multiplication by $e^\delta$ yields
\begin{equation}
J_n(W)=e^\delta J_n(0)+QJ,\qquad
Q=\beta W\,\frac{e^\delta-1}{\delta}. \label{eq:transfer}
\end{equation}

\subsection{The two injection conditions}

For electron injection the primary current is $J_n(0)=J/M_n$. No holes enter at $x=W$, so $J_p(W)=0$ and $J_n(W)=J$. Division of \eqref{eq:transfer} by $J$ gives
\begin{equation}
1=\frac{e^\delta}{M_n}+Q. \label{eq:electron}
\end{equation}
For hole injection the primary current is $J_p(W)=J/M_p$. No electrons enter at $x=0$, so $J_n(0)=0$ and $J_n(W)=J-J/M_p$. The same relation now gives
\begin{equation}
1-\frac1{M_p}=Q. \label{eq:hole}
\end{equation}
Both experiments have the same $\delta$ and $Q$ because the field is the same. Inserting \eqref{eq:hole} in \eqref{eq:electron} gives $1/M_p=e^\delta/M_n$, or
\begin{equation}
\frac{M_n}{M_p}=e^\delta,\qquad
\delta=\ln\frac{M_n}{M_p}. \label{eq:ratio}
\end{equation}

To obtain $\beta$, solve the definition of $Q$ for $\beta W$ and use
\begin{equation}
Q=\frac{M_p-1}{M_p},\qquad e^\delta-1=\frac{M_n-M_p}{M_p}.
\end{equation}
The factors $M_p$ cancel:
\begin{equation}
\beta W=\frac{\delta Q}{e^\delta-1}
=\frac{M_p-1}{M_n-M_p}\ln\frac{M_n}{M_p}. \label{eq:beta}
\end{equation}
Since $\alpha W=\beta W+\delta$,
\begin{align}
\alpha W
&=\left[\frac{M_p-1}{M_n-M_p}+1\right]\ln\frac{M_n}{M_p}\nonumber\\
&=\frac{M_n-1}{M_n-M_p}\ln\frac{M_n}{M_p}. \label{eq:alpha}
\end{align}
The logarithm and $M_n-M_p$ have the same sign, so both coefficients are positive when both gains exceed one. The solution is unique: the gain ratio fixes $\delta$, the hole gain then fixes $\beta$, and their sum fixes $\alpha$.

\subsection{Numbers}

Here $\delta=\ln(2/3)=-0.4055$ and $M_n-M_p=-1$. Thus
\begin{align}
\alpha W&=\frac{2-1}{-1}(-0.4055)=0.4055,\\
\beta W&=\frac{3-1}{-1}(-0.4055)=0.8109.
\end{align}
Division by $10^{-4}\,\mathrm{cm}$ gives
\begin{equation}
\alpha\approx4.05\times10^3\,\mathrm{cm^{-1}},\qquad
\beta\approx8.11\times10^3\,\mathrm{cm^{-1}},
\end{equation}
or $0.405$ and $0.811$ pairs per micrometre.

To substitute back, use $e^\delta=2/3$:
\begin{equation}
Q=0.8109\,\frac{2/3-1}{-0.4055}=\frac23 .
\end{equation}
Equation \eqref{eq:hole} returns $M_p=1/(1-Q)=3$, and \eqref{eq:electron} returns $M_n=e^\delta/(1-Q)=2$.

A random simulation tests the result without using the current equation. Electrons and holes are given exponentially distributed paths between ionizations, with means $1/\alpha$ and $1/\beta$, and all pairs created inside the layer are counted. The mean gains are $2.005\pm0.008$ and $3.000\pm0.011$, where the uncertainties are standard errors. Both agree with the given gains.

\section{What the two gains reveal}

\subsection{Difference and ratio}

Dividing \eqref{eq:beta} by \eqref{eq:alpha} gives
\begin{equation}
\frac{\beta}{\alpha}=\frac{M_p-1}{M_n-1}.
\end{equation}
The quantity $M-1$ is the mean number of pairs per primary carrier. A primary hole leads to two pairs and a primary electron to one, so $\beta/\alpha=2$ in this uniform layer.

The tempting solution has the correct difference, because $\ln M_n-\ln M_p=\delta$. Checking $\alpha-\beta$ would therefore not expose it. The separate coefficients are both too large: with the tempting value $\beta W=\ln3=1.0986$,
\begin{equation}
Q=1.0986\,\frac{-1/3}{-0.4055}\approx0.903 .
\end{equation}
The gains would be $M_p=1/(1-Q)\approx10.3$ and $M_n=(2/3)M_p\approx6.9$, far above the measured three and two.

\subsection{Two limits}

If $M_p\to1$ at fixed $M_n>1$, \eqref{eq:beta} gives $\beta\to0$ and \eqref{eq:alpha} gives $\alpha W\to\ln M_n$. This is the case in which the single-carrier formula for electrons holds.

If the gains approach a common value $M$, write $M_n=M_p(1+r)$. Then
\begin{equation}
\frac{\ln(M_n/M_p)}{M_n-M_p}
=\frac{\ln(1+r)}{rM_p}\longrightarrow\frac1M
\quad(r\to0),
\end{equation}
so $\alpha=\beta=(1-1/M)/W$. The balance equation gives the same result directly. For equal coefficients it reads $dJ_n/dx=\beta J$, and hole injection gives $1-1/M=\beta W$.

\subsection{Breakdown}

Equations \eqref{eq:electron} and \eqref{eq:hole} can be written
\begin{equation}
M_p=\frac1{1-Q},\qquad M_n=\frac{e^\delta}{1-Q}.
\end{equation}
Both gains diverge together as $Q$ rises to one. At $Q=1$ a steady current needs no injection.

For $\alpha\ne\beta$, the condition $Q=1$ is $\beta(e^\delta-1)=\alpha-\beta$, hence $e^\delta=\alpha/\beta$. With $k=\beta/\alpha$ this becomes $(1-k)\alpha W=-\ln k$, or
\begin{equation}
\alpha W=\frac{\ln k}{k-1}.
\end{equation}
At fixed $k=2$, breakdown requires $\alpha W=\ln2\approx0.693$. Both coefficients would have to rise by a factor $0.693/0.4055\approx1.71$.

\section{A gallium nitride setting}

The coefficients can be placed in the regime of GaN at about $2.8\,\mathrm{MV/cm}$, where holes can ionize more readily than electrons. Published GaN coefficients scatter widely: some fits give a hole coefficient several times larger at this field, and with them a uniform $1\,\mu\mathrm m$ layer would already be past breakdown. The widths, voltages and margins below therefore belong to the coefficients assumed here, not to GaN in general. This field puts $280\,\mathrm V$ across the layer. The material parameters below are rough typical values, and the given gains are not measurements on a particular device. The layer is thin for a power device, and it cannot simply be widened at this field. With the extracted coefficients, $\alpha W$ reaches its breakdown value of $0.693$ at a width of $1.71\,\mu\mathrm m$, which corresponds to about $479\,\mathrm V$. A uniform layer for $1\,\mathrm{kV}$ must therefore work at a lower field and be wider than $1\,\mathrm{kV}/(2.8\,\mathrm{MV/cm})\approx3.6\,\mu\mathrm m$. The assumption of a uniform field is broken by doping and by crowding at device edges. For the donor density used below, doping changes the extracted coefficients by less than one per cent, but this results from a cancellation, and other dopings give several per cent; edge crowding is not calculated.

\subsection{Field margin and temperature}

Near the chosen field $\mathcal E_0$, let each coefficient vary as $\exp(-b/\mathcal E)$, anchored to the extracted value. Take $b_n=35$ and $b_p=18\,\mathrm{MV/cm}$. Since
\begin{equation}
\frac{d\ln\alpha}{d\ln\mathcal E}=\frac{b_n}{\mathcal E},
\end{equation}
a one per cent rise in field increases $\alpha$, to first order in the rise, by $12.5\%$. The corresponding first-order figure for $\beta$ is $6.4\%$. In this model $Q$ reaches one at $2.97\,\mathrm{MV/cm}$, or $297\,\mathrm V$, about $6\%$ above the operating point.

Heating shortens the distance over which carriers gain energy between phonon collisions. As a rough description, let the field needed for a given coefficient rise by $2\times10^{-4}$ per kelvin. Between $300$ and $425\,\mathrm K$ it rises by $2.5\%$, so the hot layer behaves like the cold one at $2.8/1.025\approx2.73\,\mathrm{MV/cm}$. At unchanged voltage, $\alpha$ falls to about $3.0\times10^3$ and $\beta$ to $6.9\times10^3\,\mathrm{cm^{-1}}$. The gains become $1.57$ and $2.33$. This is a change of the true coefficients, not an error of the inversion, which returns the hot values from the hot gains. Its size follows the assumed heating: $20\,\mathrm K$ would lower $\alpha$ by about $5\%$ and $\beta$ by about $2.5\%$. The extracted values belong to the temperature of the measurement.

\subsection{Doping}

A donor density $N=10^{16}\,\mathrm{cm^{-3}}$ and a relative permittivity of 9 give a field drop $qNW/\varepsilon=0.20\,\mathrm{MV/cm}$, where $\varepsilon$ is the permittivity. The high-field end is at $x=0$, and the mean field is held at $2.8\,\mathrm{MV/cm}$. With the assumed $b_n$, $\alpha$ differs between the two ends by a factor of about $2.5$.

The integrating factor for varying coefficients replaces $e^\delta$ in \eqref{eq:transfer} by $\exp\int_0^W(\alpha-\beta)\,dx$. The term proportional to $J$ is again common to both experiments, so
\begin{equation}
\frac{M_n}{M_p}=\exp\int_0^W(\alpha-\beta)\,dx .
\end{equation}
The separate formulas \eqref{eq:beta} and \eqref{eq:alpha} still require constant coefficients. Numerical integration of the current equation gives gains of $1.99$ and $2.97$. If the uniform formulas are applied to them, $\alpha$ and $\beta$ come out $0.1\%$ and $0.9\%$ below their values at the mean field. These small errors come from a near cancellation: the average of $\alpha$ over the layer is $2.8\%$ above its value at the mean field. They are not a general bound. The same density of acceptors, which puts the high-field end at $x=W$, gives errors of $+5.8\%$ and $+2.1\%$, and twice the donor density gives $+5.4\%$ in $\alpha$.

\subsection{Dead space}

A new carrier must gain energy before it can ionize. For a rough threshold of $5\,\mathrm{eV}$ and a carrier that starts with no kinetic energy, the shortest distance is
\begin{equation}
d=\frac{5\,\mathrm V}{2.8\times10^6\,\mathrm{V/cm}}\approx18\,\mathrm{nm}.
\end{equation}
Energy loss to phonons would lengthen it. Suppose that ionization is impossible within $d$ after a carrier's injection, its creation or its last ionization, and has a constant rate afterwards. With the rates left at $\alpha$ and $\beta$, the gains fall to $1.92$ and $2.81$. Restoring two and three requires rates of $4.19\times10^3$ and $8.50\times10^3\,\mathrm{cm^{-1}}$, which are $3.3\%$ and $4.9\%$ above the local coefficients. These rates apply only beyond the dead space and are not the same quantities as $\alpha$ and $\beta$.

\subsection{Errors in the measured gains}

Suppose that $5\%$ of each primary current is the wrong carrier, injected at its own edge: electrons at $x=0$, holes at $x=W$. (Released at the other edge, it would leave at once without ionizing.) The current equation is linear, so the measured gains are weighted means:
\begin{align}
M_n'&=0.95(2)+0.05(3)=2.05,\\
M_p'&=0.95(3)+0.05(2)=2.95.
\end{align}
The inversion then overestimates $\alpha$ by $4.7\%$ and underestimates $\beta$ by $2.8\%$, relative to the values for pure injection.

An underestimated primary current has a different signature. If it makes both gains $5\%$ too high, they become $2.10$ and $3.15$. Their ratio, and hence $\alpha-\beta$, is unchanged, while $\alpha$ rises by $4.8\%$ and $\beta$ by $2.4\%$.

\subsection{Tunnelling and mobile charge}

Tunnelling across the gap would add carriers that the balance omits. In a symmetric two-band model with gap $E_g$ and reduced mass $m_r$, the decay constant $\kappa$ at energy $u$ from midgap and transverse wavenumber $k$ obeys
\begin{equation}
\kappa^2=\frac{4m_r}{\hbar^2E_g}\left(\frac{E_g^2}{4}-u^2\right)+k^2 .
\end{equation}
Along the field $du=q\mathcal E\,dx$. The WKB exponent $2\int\kappa\,dx$ is therefore proportional to the area of a half disc in $u$, and equals
\begin{equation}
B(k)=\frac{\pi\sqrt{m_r}\,E_g^{3/2}}{2\hbar q\mathcal E}
+\frac{\pi\hbar\sqrt{E_g}\,k^2}{2\sqrt{m_r}\,q\mathcal E}.
\end{equation}
Each transverse state supplies $q\mathcal E/(2\pi\hbar)$ attempts per unit length and time. With two spins, the Gaussian integral over $k$ gives the pair generation rate
\begin{equation}
G=\frac{q\mathcal E}{\pi\hbar}\int\frac{d^2k}{(2\pi)^2}e^{-B(k)}
=\frac{(q\mathcal E)^2\sqrt{m_r}}{2\pi^3\hbar^2\sqrt{E_g}}e^{-B(0)} .
\end{equation}
For $E_g=3.4\,\mathrm{eV}$ and $m_r=0.17$ electron masses, $B(0)\approx53$ and the current density $qGW$ is about $4\times10^{-13}\,\mathrm{A/cm^2}$. For these values it is negligible beside an assumed primary current of $10^{-3}\,\mathrm{A/cm^2}$. Since $B(0)$ is proportional to $\sqrt{m_r}$, a smaller mass raises the tunnelling current steeply. In the symmetric model each band mass is $2m_r$, so $m_r=0.17$ means $0.34$ electron masses. Band masses of $0.2$, near the electron mass of GaN, give $m_r=0.10$, $B(0)\approx40$ and about $6\times10^{-8}\,\mathrm{A/cm^2}$. Avalanche multiplication raises either figure by a factor of about $2.5$, and both remain negligible here. Tunnelling through defects is not included.

For the same primary current, a carrier speed $v=10^7\,\mathrm{cm/s}$ and a gain of three, the mobile charge density is at most $3J_0/v$, where $J_0$ is the primary current density. It changes the field by at most $3J_0W/(\varepsilon v)\approx4\times10^{-8}\,\mathrm{MV/cm}$, which is negligible beside the doping term. The numerical output lists the values used in these estimates.

\section*{Computed results}
\begin{verbatim}
Layer width: 1.0 um
Input gains M_n, M_p: 2.0, 3.0
delta = (alpha-beta)W: -0.405465
alpha W, beta W: 0.405465, 0.810930
alpha, beta: 4054.7, 8109.3 1/cm
alpha, beta converted: 0.4055, 0.8109 1/um
beta/alpha: 2.0000
Gains from current equation: 2.000000, 3.000000
Simulated M_n: 2.0054, standard error 0.0077
Simulated M_p: 2.9998, standard error 0.0109
Wrong single-carrier estimates ln(M)/W: 6931.5, 10986.1 1/cm
Rough GaN field and layer voltage: 2.80 MV/cm, 280.0 V
Rough slopes b_n, b_p: 35.0, 18.0 MV/cm
Breakdown field: 2.973 MV/cm
Breakdown voltage: 297.3 V
Field margin to breakdown: 6.19 %
Doping: 1.0e+16 1/cm3; relative permittivity: 9.0
Field drop from doping: 0.201 MV/cm
Gains in doped layer M_n, M_p: 1.991, 2.967
Doping error in extracted alpha, beta: -0.12, -0.86 %
Threshold energy: 5.0 eV; dead length: 17.86 nm
Gains with dead space at unchanged rates: 1.9160, 2.8066
Refitted post-dead-space rates: 4189.1, 8503.6 1/cm
Change of these rates from local values: +3.32, +4.86 %
Injection impurity: 5.0 %
Gains with impure injection: 2.050, 2.950
Impurity error in alpha, beta: +4.73, -2.75 %
Common gain overestimate: 5.0 %
Baseline error in alpha, beta: +4.76, +2.38 %
Reference and hot temperatures: 300, 425 K
Rough fractional field-scale rise: 2.0e-04 1/K
Hot alpha, beta: 2966.4, 6905.4 1/cm
Hot gains M_n, M_p: 1.571, 2.330
Rough gap: 3.4 eV; reduced mass: 0.17 electron masses
Tunnelling exponent: 52.53
Tunnelling current density: 3.82e-13 A/cm2
Assumed primary current density: 1.0e-03 A/cm2
Assumed carrier speed: 1.0e+07 cm/s
Field change from mobile charge: 3.76e-08 MV/cm
\end{verbatim}
